# Why the intrinsic spin-orbit gap of flat graphene is tens of micro-eV: a program that tests the result

```python
# Intrinsic spin-orbit gap of flat graphene at K = (4 pi/3a, 0), H_SO = xi L.S near a nucleus.
# Delta = E(B up) - E(B down), |B> = Dirac state with p_z on sublattice B. Claim: Delta = D1 + D2,
#   D1 = w xi_d, w = U^2/(U^2+(Ed-ED)^2), U^2 = 9 Vpd^2/2       (first order, d character)
#   D2 = (1-w)(xi_p^2/2)(G+ - G-) -> xi_p^2 Dsp/(9 Vsp^2)       (second order, sigma-pi)
#   G- = (ED+Dsp)/(ED(ED+Dsp) - 9 Vsp^2/2), G+ = ED/(ED^2 - W^2), W = 3(Vpps-Vppp)/2
# eps_p = 0, Dsp = eps_p-eps_s, Ed = eps_d-eps_p, ED = Dirac energy, V.. = Slater-Koster hoppings.
# Part 1: tight binding, formula against diagonalization. Part 2: all-electron LDA Hamiltonian of
# superposed spherical atoms (Harris), cc-pVTZ Bloch sums, h = i(alpha^2/2) Int V grad* x grad.
import numpy as np
from math import factorial
from numpy.linalg import eigh
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.spatial.distance import cdist
from scipy.special import lpmv
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0]*1e10
A2 = sc.alpha**2/2
UEV = HA*1e6

# ---------------- Part 1: tight binding (eV, lattice constant 1) ----------------
L = np.zeros((3, 6, 6), complex)            # orbitals s, x, y, z, xz, yz
for k, a, b in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[k, 1+a, 1+b], L[k, 1+b, 1+a] = -1j, 1j
Ld = np.zeros((6, 6), complex); Ld[4, 5], Ld[5, 4] = -1j, 1j
spin = [np.array(m)/2 for m in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
K1 = np.array([4*np.pi/3, 0.0])

def tb_gap(p, xp, xd, k=K1, buckle=0.0):
    hab = np.zeros((6, 6), complex)
    for th in np.radians([30, 150, 270]):
        e = np.array([np.cos(th), np.sin(th)])
        n = np.append(np.sqrt(1-buckle**2)*e, buckle)
        t = np.zeros((6, 6))
        t[0, 0] = p['Vss']; t[0, 1:4] = n*p['Vsp']; t[1:4, 0] = -n*p['Vsp']
        t[1:4, 1:4] = p['Vppp']*np.eye(3) + (p['Vpps']-p['Vppp'])*np.outer(n, n)
        t[3, 4:] = e*p['Vpd']; t[4:, 3] = -e*p['Vpd']
        t[4:, 4:] = p['Vddd']*np.eye(2) + (p['Vddp']-p['Vddd'])*np.outer(e, e)
        hab += t*np.exp(1j*(k@e)/np.sqrt(3))
    on = np.diag([-p['Dsp'], 0, 0, 0, p['Ed'], p['Ed']])
    h = np.kron(np.eye(2), np.block([[on, hab], [hab.conj().T, on]]))
    for c in range(3):
        h = h + np.kron(spin[c], np.kron(np.eye(2), xp*L[c] + (xd*Ld if c == 2 else 0)))
    e, v = eigh(h)
    assert abs(e[7]-e[6]) < 1e-11 and abs(e[9]-e[8]) < 1e-11      # twofold levels
    up = np.sum(abs(v[9, 8:10])**2) >= np.sum(abs(v[9, 6:8])**2)   # row 9 = p_z B up
    return (1 if up else -1)*(e[8]+e[9]-e[6]-e[7])/2

def formula(p, xp, xd):
    u2 = 4.5*p['Vpd']**2
    ed = (p['Ed'] - np.sqrt(p['Ed']**2 + 4*u2))/2
    w = u2/(u2 + (p['Ed']-ed)**2)
    gm = (ed+p['Dsp'])/(ed*(ed+p['Dsp']) - 4.5*p['Vsp']**2)
    gp = ed/(ed**2 - (1.5*(p['Vpps']-p['Vppp']))**2)
    return ed, w, gm, gp, w*xd, (1-w)*xp**2/2*(gp-gm)

par = dict(Dsp=9., Vss=-7., Vsp=5.5, Vpps=5., Vppp=-3., Ed=15., Vpd=-1., Vddp=2., Vddd=-.5)
xp, xd = 6e-3, 1e-3
print('model (eV):', ' '.join(f'{k}={v:g}' for k, v in par.items()))
print(f'model xi_p = {xp*1e3:g} meV, xi_d = {xd*1e3:g} meV')
ed, w, gm, gp, d1, d2 = formula(par, xp, xd)
g = tb_gap(par, xp, xd)
print(f'U^2 = {4.5*par["Vpd"]**2:.3f} eV^2, W = {1.5*(par["Vpps"]-par["Vppp"]):.2f} eV, ED = {ed:.4f} eV')
print(f'w = {w:.5f}, leading w = {4.5*par["Vpd"]**2/par["Ed"]**2:.5f}')
print(f'G- = {gm:.5f} 1/eV, G+ = {gp:.5f} 1/eV')
print(f'model D1 = {d1*1e6:.3f} ueV, D2 = {d2*1e6:.3f} ueV, sum = {(d1+d2)*1e6:.3f} ueV')
print(f'model gap by diagonalization = {g*1e6:.3f} ueV')
assert abs(g-d1-d2) < 5e-9                   # third-order terms are about 1e-9 eV
nod = dict(par, Vpd=0.0)
lead, gsp = xp**2*par['Dsp']/(9*par['Vsp']**2), tb_gap(nod, xp, xd)
print(f'no p-d hopping: formula {lead*1e6:.4f} ueV, diagonalization {gsp*1e6:.4f} ueV')
assert abs(gsp/lead-1) < 2e-3
rng = np.random.default_rng(1)
for _ in range(20):
    q = {k: v*rng.uniform(.8, 1.2) for k, v in par.items()}
    x1, x2 = xp*rng.uniform(.8, 1.2), xd*rng.uniform(.8, 1.2)
    assert abs(tb_gap(q, x1, x2) - sum(formula(q, x1, x2)[4:])) < 5e-9
assert abs(tb_gap(dict(par, Vss=-3., Vddp=4., Vddd=1.), xp, xd) - g) < 1e-11
sl_p = np.log2(tb_gap(par, 2*xp, 0)/tb_gap(par, xp, 0))
sl_d = np.log2(tb_gap(par, 0, 2*xd)/tb_gap(par, 0, xd))
sl_b = np.log2(tb_gap(nod, 2e-4, 0, buckle=.1)/tb_gap(nod, 1e-4, 0, buckle=.1))
print(f'exponents: xi_p flat {sl_p:.4f}, xi_d flat {sl_d:.4f}, xi_p buckled {sl_b:.4f}')
print(f'buckled (n_z = 0.1, sp only) gap = {tb_gap(nod, xp, 0, buckle=.1)*1e6:.2f} ueV')
assert abs(sl_p-2) < 5e-3 and abs(sl_d-1) < 1e-3 and abs(sl_b-1) < 2e-2
for dq in ([4e-6, 0], [1e-6, 3e-6]):
    kq = K1 + np.array(dq)
    e0, e1 = abs(tb_gap(par, 0, 0, kq))/2, abs(tb_gap(par, xp, xd, kq))/2
    assert abs(e1/np.hypot(e0, g/2) - 1) < 1e-3

# ---------------- Part 2a: spherical LDA carbon atom (atomic units) ----------------
XC, BAS = 'lda,vwn', 'cc-pvtz'
atom = gto.M(atom='C 0 0 0', basis=BAS, verbose=0)
mf = dft.RKS(atom); mf.xc = XC; mf.chkfile = None
def get_occ(mo_energy=None, mo_coeff=None):
    occ = np.zeros_like(mo_energy); o = np.argsort(mo_energy)
    occ[o[:2]] = 2; occ[o[2:5]] = 2/3
    return occ
mf.get_occ = get_occ
mf.kernel(); assert mf.converged
t = np.linspace(np.log(1e-7), np.log(40.), 6000); r = np.exp(t)
aor = atom.eval_gto('GTOval_sph', np.c_[r, 0*r, 0*r])
mo = aor@mf.mo_coeff
rho = (mo**2)@mf.mo_occ
cum = lambda f: (lambda F: F(t)-F(t[0]))(CubicSpline(t, f*r).antiderivative())
vxc = lambda d: libxc.eval_xc(XC, np.maximum(d, 1e-20), spin=0, deriv=1)[1][0]
nin = cum(4*np.pi*rho*r**2); assert abs(nin[-1]-6) < 1e-6
i1 = cum(4*np.pi*rho*r)
s_rves = CubicSpline(t, -(6-nin) + r*(i1[-1]-i1)); s_rho = CubicSpline(t, rho)
s_vxc = CubicSpline(t, vxc(rho))
xi_r = A2*((6-nin)/r**2 + s_vxc(t, 1)/r)/r
pmo = abs(mf.mo_occ-2/3) < 1e-9
xi2p = cum(4*np.pi/3*(mo[:, pmo]**2).sum(1)*xi_r*r**2)[-1]
print(f'LDA atom in cc-pVTZ: eps_2p-eps_2s = {(mf.mo_energy[2]-mf.mo_energy[1])*HA:.3f} eV, xi_2p = {xi2p*HA*1e3:.3f} meV')
lab = atom.ao_labels(fmt=False)
ix = [i for i, x in enumerate(lab) if x[2] == '2p' and x[3] == 'x'][0]
iy = [i for i, x in enumerate(lab) if x[2] == '2p' and x[3] == 'y'][0]
r2ao = 4*np.pi/3*aor[:, ix]**2
assert abs(abs(atom.intor('int1e_prinvxp')[2][ix, iy])/cum(r2ao/r)[-1] - 1) < 1e-5
xi_ao = cum(r2ao*xi_r*r**2)[-1]
nao, nb = atom.nao_nr(), atom.nbas
pt = np.array([[.31, .47, .59], [.31, .47, -.59], [-.31, -.47, -.59]])
v3 = atom.eval_gto('GTOval_sph', pt)
mir, inv = np.tile(np.rint(v3[1]/v3[0]), 2), np.tile(np.rint(v3[2]/v3[0]), 2)
ang_l = np.tile(np.array(['spdf'.index(x[2][-1]) for x in lab]), 2)

# ---------------- Part 2b: graphene at K, origin at a hexagon centre ----------------
a_ang = 2.46; a = a_ang/BOHR
a1, a2 = a*np.array([1, 0, 0.]), a*np.array([.5, np.sqrt(3)/2, 0]); A = (a1+a2)/3
sites = [(i*a1 + j*a2 + (s+1)*A, s) for i in range(-8, 9) for j in range(-8, 9) for s in (0, 1)]
sites = sorted([x for x in sites if np.linalg.norm(x[0]-A) < 18], key=lambda x: np.linalg.norm(x[0]-A))
pos = np.array([x[0] for x in sites]); sub = np.array([x[1] for x in sites])
dA = np.linalg.norm(pos-A, axis=1)
big = gto.M(atom=[('C', tuple(x)) for x in pos], basis=BAS, unit='Bohr', verbose=0)
phase = np.exp(1j*pos[:, 0]*4*np.pi/(3*a))
Pc = np.array([phase*(sub == 0), phase*(sub == 1)])
P4 = np.array([Pc[0].real, Pc[0].imag, Pc[1].real, Pc[1].imag])

def angular(nphi, nth, half):
    c, wc = leggauss(nth)
    if half: c, wc = c[nth//2:], wc[nth//2:]
    ph = np.pi/6 + (np.arange(nphi)+.5)*2*np.pi/nphi
    C, PH = [x.ravel() for x in np.meshgrid(c, ph, indexing='ij')]
    S_ = np.sqrt(1-C**2)
    return np.c_[S_*np.cos(PH), S_*np.sin(PH), C], np.repeat(wc, nphi)*2*np.pi/nphi, C, PH

def fields(pts):                              # crystal potential and partition weight of atom A
    d = cdist(pts, pos); ld = np.log(d); p = np.exp(-d)/d**4
    return (s_rves(ld)/d).sum(1) + vxc(np.maximum(s_rho(ld), 0).sum(1)), p[:, 0]/p.sum(1)

def bloch(pts, rad, deriv):
    n = int(np.searchsorted(dA, min(rad+10, 14)))
    ao = big.eval_gto('GTOval_sph_deriv1' if deriv else 'GTOval_sph', pts, shls_slice=(0, nb*n))
    if not deriv: ao = ao[None]
    o = P4[:, :n]@ao.transpose(0, 2, 1).reshape(len(ao), n, -1)
    return (o[:, 0::2] + 1j*o[:, 1::2]).reshape(len(ao), 2*nao, len(pts)), ao[:, :, :nao]

S, T, V = [np.zeros((2*nao, 2*nao), complex) for _ in range(3)]
C = np.zeros((3, 2*nao, 2*nao), complex); c_atom = 0.0
small, large = angular(24, 16, True), angular(48, 32, True)
for x in (np.arange(60)+.5)/60:
    rad = -5*np.log(1-x**3); dr = 15*x*x/(1-x**3)/60
    if rad > 10: break
    u, wa = (small if rad < .6 else large)[:2]
    pts = A + rad*u; v, part = fields(pts); wt = wa*rad*rad*dr
    b, a0 = bloch(pts, rad, True); bw = b.conj()*(wt*part)
    S += bw[0]@b[0].T; V += (bw[0]*v)@b[0].T
    for c, (i, j) in enumerate(((2, 3), (3, 1), (1, 2))):
        T += .5*bw[c+1]@b[c+1].T
        m = (bw[i]*v)@b[j].T; C[c] += m - m.conj().T
    vat = s_rves(np.log(rad))/rad + s_vxc(np.log(rad))
    c_atom += 2*vat*np.sum(wt*(a0[1][:, ix]*a0[2][:, iy] - a0[2][:, ix]*a0[1][:, iy]))
assert abs(-A2*c_atom/xi_ao - 1) < 1e-4       # <px|h_z|py> = -i xi, sign included
swap = np.r_[nao:2*nao, 0:nao]
def complete(m, sign):                        # add z<0 by the mirror, atom B by inversion
    m = m + sign*np.outer(mir, mir)*m
    return m + np.outer(inv, inv)*m[np.ix_(swap, swap)].conj()
S, T, V = complete(S, 1), complete(T, 1), complete(V, 1)
h = [1j*A2*complete(C[c], s) for c, s in enumerate((-1, -1, 1))]
err = []
for name, M in (('int1e_ovlp', S), ('int1e_kin', T)):
    raw = big.intor(name, shls_slice=(0, nb, 0, big.nbas)).reshape(nao, len(pos), nao)
    ana = np.einsum('iaj,sa->isj', raw, Pc).reshape(nao, -1)*phase[0].conj()
    err.append(abs(ana-M[:nao]).max())
print(f'graphene a = {a_ang} A; grid vs analytic: S {err[0]:.1e}, T {err[1]:.1e} Ha')
assert err[0] < 1e-3 and err[1] < 1e-2

def block(idx):
    s, u = eigh(S[np.ix_(idx, idx)]); X = u[:, s > 1e-6]/np.sqrt(s[s > 1e-6])
    e, vec = eigh(X.conj().T@(T+V)[np.ix_(idx, idx)]@X)
    c = np.zeros((2*nao, len(e)), complex); c[idx] = X@vec
    return e, c
res = {}
for lmax, tag in ((1, 'sp'), (2, 'spd'), (3, 'spdf')):
    eo, co = block(np.where((mir < 0) & (ang_l <= lmax))[0])
    ee, ce = block(np.where((mir > 0) & (ang_l <= lmax))[0])
    assert abs(eo[1]-eo[0]) < 1e-9 and np.sum(ee < eo[0]) == 5
    co[:, :2] = co[:, :2]@eigh(co[:, :2].conj().T@h[2]@co[:, :2])[1]
    pzB = np.where((ang_l == 1) & (mir < 0) & (np.arange(2*nao) >= nao))[0]
    iB = int(np.argmax((abs(co[pzB, :2])**2).sum(0))); cB, cA = co[:, iB], co[:, 1-iB]
    D1 = (cB.conj()@h[2]@cB).real
    su = np.sum(abs(ce.conj().T@(h[0]+1j*h[1])@cB/2)**2/(eo[0]-ee))
    sd = np.sum(abs(ce.conj().T@(h[0]-1j*h[1])@cB/2)**2/(eo[0]-ee))
    U = np.c_[co, ce]; E = np.diag(np.r_[eo, ee]-eo[0])
    H = np.kron(np.eye(2), E) + sum(np.kron(spin[c], U.conj().T@h[c]@U) for c in range(3))
    e, vec = eigh(H); four = np.sort(np.argsort(abs(e))[:4]); wB = abs(vec[iB, four])**2
    full = np.sign(wB[2:].sum()-wB[:2].sum())*(e[four[2:]].sum()-e[four[:2]].sum())/2
    res[tag] = (D1*UEV, (su-sd)*UEV, full*UEV)
    print(f'{tag}: D1 = {D1*UEV:.3f}, D2 = {(su-sd)*UEV:.3f}, gap by diagonalization = {full*UEV:.3f} ueV')
    assert abs(full-D1-su+sd)*UEV < .02 and abs(e[four[1]]-e[four[0]])*UEV < .01
print(f'spdf sigma-pi shifts: B up {su*UEV:.3f} ueV, B down {sd*UEV:.3f} ueV')
print('spdf sigma levels - ED (eV):', ' '.join(f'{(x-eo[0])*HA:.2f}' for x in ee[2:8]))

# angular-momentum analysis of the spdf states in touching spheres
R = a/np.sqrt(3)/2
u, wa, ct, ph = angular(24, 16, False)
lm = [(l, m) for l in range(7) for m in range(-l, l+1)]
Y = np.array([np.sqrt((2*l+1)/(4*np.pi)*factorial(l-abs(m))/factorial(l+abs(m)))
              * lpmv(abs(m), l, ct)*np.exp(1j*m*ph) for l, m in lm])
wgt, soc = np.zeros((len(lm), 2)), np.zeros((len(lm), 2))
for x, wx in zip(*leggauss(16)):
    rad = R*(x+1)/2; hh = 1e-3*rad
    dv = wa@(fields(A+(rad+hh)*u)[0] - fields(A+(rad-hh)*u)[0])/(8*np.pi*hh)
    psi = bloch(A+rad*u, rad, False)[0][0].T@np.c_[cB, cA]
    f2 = abs((Y.conj()*wa)@psi)**2*rad*rad*wx*R/2
    wgt += f2; soc += f2*A2*dv/rad
ls, ms = np.array(lm).T
for col, m0 in ((0, 1), (1, 0)):              # B state about A: m=1 mod 3; A state about A: m=0 mod 3
    assert wgt[((ms-m0) % 3 != 0) | ((ls+ms) % 2 == 0), col].max() < 1e-8
chan = np.array([np.sum((ms*(soc[:, 0]-soc[:, 1]))[ls == l]) for l in range(7)])*UEV
i21, i10, i32 = lm.index((2, 1)), lm.index((1, 0)), lm.index((3, -2))
print(f'sphere radius = {R*BOHR:.3f} A')
print(f'sphere weights: p0 {wgt[i10, 1]:.4f}, d+1 {wgt[i21, 0]:.5f}, f-2 {wgt[i32, 0]:.5f}')
print(f'sphere-averaged xi: p {soc[i10, 1]/wgt[i10, 1]*HA*1e3:.3f} meV, d {soc[i21, 0]/wgt[i21, 0]*HA*1e3:.3f} meV')
for l in range(1, 7):
    print(f'D1 in spheres, l = {l}: {chan[l]:.3f} ueV')
D1, D2, full = res['spdf']
print(f'D1 in spheres, all l = {chan.sum():.3f} ueV; remainder = {D1-chan.sum():.3f} ueV')
print(f'd share of D1 = {chan[2]/D1:.3f}; D1/D2 = {D1/D2:.1f}; gap/xi_2p = {full/(xi2p*UEV):.5f}')
print(f'gap in cc-pVTZ = {full:.2f} ueV = {full*1e-6*sc.e/sc.k:.3f} K')
assert abs(chan[1]) < 1e-4 and chan[3] < 0 and chan[2] > 1.5*abs(chan[3])
assert chan[2] > .3*D1 and 10 < D1 < 80 and abs(D2) < 3 and abs(D2) < .15*D1
print('finished without a failed check')
```

Running it gives:

```
model (eV): Dsp=9 Vss=-7 Vsp=5.5 Vpps=5 Vppp=-3 Ed=15 Vpd=-1 Vddp=2 Vddd=-0.5
model xi_p = 6 meV, xi_d = 1 meV
U^2 = 4.500 eV^2, W = 12.00 eV, ED = -0.2942 eV
w = 0.01887, leading w = 0.02000
G- = -0.06277 1/eV, G+ = 0.00204 1/eV
model D1 = 18.875 ueV, D2 = 1.145 ueV, sum = 20.019 ueV
model gap by diagonalization = 20.020 ueV
no p-d hopping: formula 1.1901 ueV, diagonalization 1.1907 ueV
exponents: xi_p flat 2.0007, xi_d flat 1.0000, xi_p buckled 1.0004
buckled (n_z = 0.1, sp only) gap = 70.37 ueV
LDA atom in cc-pVTZ: eps_2p-eps_2s = 8.229 eV, xi_2p = 5.646 meV
graphene a = 2.46 A; grid vs analytic: S 1.9e-05, T 2.2e-05 Ha
sp: D1 = 20.943, D2 = 0.984, gap by diagonalization = 21.929 ueV
spd: D1 = 48.062, D2 = 0.961, gap by diagonalization = 49.024 ueV
spdf: D1 = 44.638, D2 = 0.976, gap by diagonalization = 45.615 ueV
spdf sigma-pi shifts: B up -2.118 ueV, B down -3.094 ueV
spdf sigma levels - ED (eV): -13.43 -13.43 -11.58 13.27 13.27 15.24
sphere radius = 0.710 A
sphere weights: p0 0.4772, d+1 0.01324, f-2 0.00132
sphere-averaged xi: p 14.205 meV, d 2.053 meV
D1 in spheres, l = 1: 0.000 ueV
D1 in spheres, l = 2: 27.165 ueV
D1 in spheres, l = 3: -3.668 ueV
D1 in spheres, l = 4: 0.150 ueV
D1 in spheres, l = 5: 0.020 ueV
D1 in spheres, l = 6: -0.010 ueV
D1 in spheres, all l = 23.656 ueV; remainder = 20.982 ueV
d share of D1 = 0.609; D1/D2 = 45.7; gap/xi_2p = 0.00808
gap in cc-pVTZ = 45.62 ueV = 0.529 K
finished without a failed check
```
